# Vertical composition period from two alloy sources above a rotating wafer: verification in Python

```python
# RESULT UNDER TEST: on a rotating wafer fed by two alloy sources at different
# azimuths, composition x against height z repeats with smallest period
#     Lambda = R / f     (R: local growth rate averaged over a turn, f: turns/time)
# so that 1 micrometre/hour and 10 revolutions/minute give 1.67 nm.
# Symbols: D source distance, r radius of the wafer point, rho = r/D,
# theta source tilt from the wafer normal, delta azimuth between the sources,
# phi azimuth of the point from the bisector, x0 composition at the centre,
# g flux relative to the flux at the wafer centre.
# Lengths of the reactor in mm, film heights in nm, time in hours.
import numpy as np
from scipy import constants
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import minimize_scalar

TURNS_PER_HOUR = constants.hour / constants.minute   # for 1 rpm
D, r, x0 = 200.0, 20.0, 0.30
theta, delta = np.radians(35.0), np.radians(90.0)
rate = constants.micro / constants.nano              # nm per hour
rpm = 10.0


def relative_flux(phi, radius, azimuth, tilt=theta):
    """Cosine source aimed at the centre, from vectors; 1 at the centre."""
    phi = np.asarray(phi, dtype=float)
    source = D * np.array([np.sin(tilt) * np.cos(azimuth),
                           np.sin(tilt) * np.sin(azimuth), np.cos(tilt)])
    point = np.stack([radius * np.cos(phi), radius * np.sin(phi),
                      np.zeros_like(phi)], axis=-1)
    path = point - source
    dist = np.linalg.norm(path, axis=-1)
    cos_emit = path @ (-source / D) / dist
    cos_land = -path[..., 2] / dist
    return cos_emit * cos_land / dist**2 / (np.cos(tilt) / D**2)


def film(phi, radius, sep=delta, tilt=theta):
    """Composition, and growth rate relative to the rate at the centre."""
    a = x0 * relative_flux(phi, radius, sep / 2, tilt)
    b = (1 - x0) * relative_flux(phi, radius, -sep / 2, tilt)
    return a / (a + b), a + b


def mean_relative_rate(radius):
    return quad(lambda p: float(film(p, radius)[1]), 0, 2 * np.pi,
                epsabs=1e-12, epsrel=1e-12)[0] / (2 * np.pi)


def spectral_period(center_rate, speed, radius, per_turn=400):
    """Grow about 40 turns; find the strongest period of x(z) by a scan."""
    turns = 40.37
    t = np.linspace(0, turns / (speed * TURNS_PER_HOUR),
                    int(turns * per_turn) + 1)
    x, rel = film(2 * np.pi * speed * TURNS_PER_HOUR * t, radius)
    z = cumulative_trapezoid(center_rate * rel, t, initial=0)
    heights = np.linspace(0, z[-1], 10 * per_turn + 1)
    signal = np.interp(heights, z, x)
    signal = (signal - signal.mean()) * np.hanning(len(heights))

    def strength(k):
        return abs(np.exp(-2j * np.pi * k * heights) @ signal)
    ks = np.linspace(0.12, 2.0, 1200)                # cycles per nm
    best = ks[np.argmax([strength(k) for k in ks])]
    step = ks[1] - ks[0]
    fit = minimize_scalar(lambda k: -strength(k), method="bounded",
                          bounds=(best - step, best + step),
                          options={"xatol": 1e-10})
    return 1 / fit.x


# Closed form of the flux against the vector construction
phi = (np.arange(20000) + 0.5) * 2 * np.pi / 20000
for radius in (20.0, 100.0):
    rho = radius / D
    u = rho * np.sin(theta) * np.cos(phi - delta / 2)
    closed = (1 - u) / (1 + rho**2 - 2 * u)**2
    assert np.allclose(closed, relative_flux(phi, radius, delta / 2), rtol=1e-11)

# Period found in the grown film against mean rate / rotation frequency
period = rate / (rpm * TURNS_PER_HOUR)
mean_g = mean_relative_rate(r)
center_rate = rate / mean_g
found = spectral_period(center_rate, rpm, r)
found_fine = spectral_period(center_rate, rpm, r, per_turn=800)
assert abs(found / period - 1) < 2e-4
assert abs(found_fine / found - 1) < 1e-4
# Another speed, rate and radius; there the centre rate gives a wrong period
other = spectral_period(600.0, 4.0, 60.0)
naive = 600.0 / (4.0 * TURNS_PER_HOUR)
assert abs(other / (naive * mean_relative_rate(60.0)) - 1) < 2e-4
assert abs(other / naive - 1) > 0.01

# One half turn above x0 and one below: no shorter period is possible
for radius in (2.0, 20.0, 100.0, 180.0):
    for sep in np.radians([20.0, 90.0, 180.0, 300.0]):
        for tilt in np.radians([10.0, 35.0, 70.0]):
            xs = film(phi, radius, sep, tilt)[0]
            assert np.all(np.sign(xs - x0) == np.sign(np.sin(phi)))

# No modulation on the axis or with coincident azimuths
assert np.ptp(film(phi, 0.0)[0]) < 1e-12
assert np.ptp(film(phi, r, sep=0.0)[0]) < 1e-12


# First-order amplitude; its relative error must fall as rho squared
def linear_amplitude(radius):
    return (6 * radius / D * x0 * (1 - x0) * np.sin(theta)
            * np.sin(delta / 2))


def half_range(radius):
    return np.ptp(film(phi, radius)[0]) / 2


err_big = half_range(r) / linear_amplitude(r) - 1
err_small = half_range(r / 10) / linear_amplitude(r / 10) - 1
assert abs(err_big) < 0.03 and 60 < err_big / err_small < 160

# Second-order mean rate; the remainder must be of fourth order
def mean_series(radius):
    return 1 + (radius / D)**2 * (4 * np.sin(theta)**2 - 2)


rem_big = mean_relative_rate(r) - mean_series(r)
rem_half = mean_relative_rate(r / 2) - mean_series(r / 2)
assert abs(rem_big) < 1e-3 and 12 < rem_big / rem_half < 20

# Neglected effects: layer averaging and segregation, by explicit layers
layer = 0.565 / 2                                   # rough GaAs monolayer, nm
seg = 0.5                                           # rough segregated fraction
q = 2 * np.pi * layer / period
layer_factor = np.sin(q / 2) / (q / 2)
seg_factor = (1 - seg) / abs(1 - seg * np.exp(-1j * q))
sub = (np.arange(200) + 0.5) / 200
n = np.arange(3000)
arriving = np.sin(q * (n[:, None] + sub)).mean(axis=1)
built, store = np.zeros(len(n)), 0.0
for i, value in enumerate(arriving):
    surface = store + value
    built[i], store = (1 - seg) * surface, seg * surface
basis = np.column_stack([np.sin(q * n), np.cos(q * n)])[100:]
coef = np.linalg.lstsq(basis, built[100:], rcond=None)[0]
assert np.max(abs(basis @ coef - built[100:])) < 1e-9   # same period survives
assert abs(np.hypot(*coef) / (layer_factor * seg_factor) - 1) < 1e-4

# Neglected effect: interdiffusion for one hour, by finite differences
K_cm2 = 1e-20                                       # rough assumed value, cm2/s
spread = K_cm2 * (constants.centi / constants.nano)**2 * constants.hour  # nm2
diff_factor = np.exp(-4 * np.pi**2 * spread / period**2)
cells, steps = 100, 200
wave = np.sin(2 * np.pi * np.arange(cells) / cells)
start = wave.copy()
mix = spread / steps / (period / cells)**2
assert mix < 0.5
for _ in range(steps):
    wave = wave + mix * (np.roll(wave, 1) - 2 * wave + np.roll(wave, -1))
assert abs((wave @ start) / (start @ start) / diff_factor - 1) < 1e-3

x, rel = film(phi, r)
thickness_mean = np.sum(x * rel) / np.sum(rel)
assert abs(thickness_mean - x0) < 1e-10
total_factor = layer_factor * seg_factor * diff_factor

print(f"Local mean growth rate: {rate:.0f} nm/h")
print(f"Rotation speed: {rpm:.0f} rpm")
print(f"Turns per hour: {rpm * TURNS_PER_HOUR:.0f}")
print(f"Time of one turn: {constants.minute / rpm:.1f} s")
print(f"Mean growth rate per second: {rate / constants.hour:.4f} nm/s")
print(f"Period from mean rate / frequency: {period:.4f} nm")
print(f"Period found in spectrum of grown film: {found:.4f} nm")
print(f"Shift of found period on halving mesh: {found_fine - found:.1e} nm")
print(f"Source distance D: {D:.0f} mm")
print(f"Radius of wafer point r: {r:.0f} mm")
print(f"Ratio rho = r/D: {r / D:.2f}")
print(f"Source tilt theta: {np.degrees(theta):.0f} deg")
print(f"Azimuth between sources delta: {np.degrees(delta):.0f} deg")
print(f"Al fraction at centre x0: {x0:.2f}")
print(f"Thickness-averaged Al fraction at r: {thickness_mean:.4f}")
print(f"Lowest Al fraction at r: {x.min():.4f}")
print(f"Highest Al fraction at r: {x.max():.4f}")
print(f"Half range of Al fraction: {half_range(r):.4f}")
print(f"First-order amplitude of Al fraction: {linear_amplitude(r):.4f}")
print(f"Lowest local growth rate in a turn: {center_rate * rel.min():.0f} nm/h")
print(f"Highest local growth rate in a turn: {center_rate * rel.max():.0f} nm/h")
print(f"Mean rate at r / rate at centre: {mean_g:.5f}")
print(f"Same ratio, second-order formula: {mean_series(r):.5f}")
print(f"Period at r if centre rate is 1000 nm/h: {period * mean_g:.4f} nm")
print(f"Second case (600 nm/h at centre, 4 rpm, r = 60 mm): {other:.4f} nm")
print(f"Second case, wrong value from centre rate: {naive:.4f} nm")
print(f"Monolayer thickness (rough input): {layer:.4f} nm")
print(f"Monolayers per period: {period / layer:.2f}")
print(f"Speed for one monolayer per turn: {rate / layer / TURNS_PER_HOUR:.1f} rpm")
print(f"Amplitude factor, monolayer averaging: {layer_factor:.3f}")
print(f"Segregated fraction S (rough input): {seg:.2f}")
print(f"Amplitude factor, segregation: {seg_factor:.3f}")
print(f"Interdiffusion coefficient (rough input): {K_cm2:.0e} cm2/s")
print(f"Amplitude factor, interdiffusion in 1 h: {diff_factor:.3f}")
print(f"Product of the three factors: {total_factor:.3f}")
print(f"Reduced amplitude of Al fraction: {linear_amplitude(r) * total_factor:.3f}")
print("PASS")
```

Printed output:

```
Local mean growth rate: 1000 nm/h
Rotation speed: 10 rpm
Turns per hour: 600
Time of one turn: 6.0 s
Mean growth rate per second: 0.2778 nm/s
Period from mean rate / frequency: 1.6667 nm
Period found in spectrum of grown film: 1.6667 nm
Shift of found period on halving mesh: -1.1e-10 nm
Source distance D: 200 mm
Radius of wafer point r: 20 mm
Ratio rho = r/D: 0.10
Source tilt theta: 35 deg
Azimuth between sources delta: 90 deg
Al fraction at centre x0: 0.30
Thickness-averaged Al fraction at r: 0.3000
Lowest Al fraction at r: 0.2518
Highest Al fraction at r: 0.3531
Half range of Al fraction: 0.0507
First-order amplitude of Al fraction: 0.0511
Lowest local growth rate in a turn: 874 nm/h
Highest local growth rate in a turn: 1134 nm/h
Mean rate at r / rate at centre: 0.99306
Same ratio, second-order formula: 0.99316
Period at r if centre rate is 1000 nm/h: 1.6551 nm
Second case (600 nm/h at centre, 4 rpm, r = 60 mm): 2.3294 nm
Second case, wrong value from centre rate: 2.5000 nm
Monolayer thickness (rough input): 0.2825 nm
Monolayers per period: 5.90
Speed for one monolayer per turn: 59.0 rpm
Amplitude factor, monolayer averaging: 0.953
Segregated fraction S (rough input): 0.50
Amplitude factor, segregation: 0.571
Interdiffusion coefficient (rough input): 1e-20 cm2/s
Amplitude factor, interdiffusion in 1 h: 0.950
Product of the three factors: 0.518
Reduced amplitude of Al fraction: 0.026
PASS
```
